# Gauge Invariance and Inverse-Square Convergence of the Discrete Berry Phase: a program that tests the result

```python
"""Discrete Berry phase of an insulating string and its convergence.

Result under test: phi_N = -Im ln prod_j det(U_j^dagger U_{j+1}) is invariant
under unitary mixing of the occupied states at each k, and
    phi_N = phi + C/N^2 + O(N^-4),
    C = (G^2/6) * integral over G of Im tr(P P' P'') dk.
U_j: occupied cell-periodic states at k_j; P: their projector; N: number of
links; G: reciprocal vector. The last frame is exp(-i G x) times the first.
Rice-Mele chain: hoppings t+delta (in cell), t-delta (between cells), site
energies +m, -m, sites at 0 and 1/2, lattice constant 1, lower band filled.
Energies are in units of t; phases are in radians.
"""
import numpy as np
import mpmath as mp

rng = np.random.default_rng(12)


def wrap(angle):
    return float(np.angle(np.exp(1j * angle)))


def chain_hamiltonian(k, t, delta, m, cells=1):
    sites = 2 * cells
    ham = np.zeros((len(k), sites, sites), complex)
    for i in range(sites):
        j = (i + 1) % sites
        hop = t + delta if i % 2 == 0 else t - delta
        ham[:, i, i] += m if i % 2 == 0 else -m
        ham[:, i, j] += hop * np.exp(0.5j * k)
        ham[:, j, i] += hop * np.exp(-0.5j * k)
    return ham


def occupied(ham, count):
    return np.linalg.eigh(ham)[1][:, :, :count]


def overlap_product(frames, last):
    following = np.concatenate([frames[1:], last[None]])
    overlaps = frames.conj().transpose(0, 2, 1) @ following
    return np.prod(np.linalg.det(overlaps))


def chain_string(links, t, delta, m, cells=1, offset=0.0):
    """Frames on the string and the diagonal closing factor."""
    g = 2 * np.pi / cells
    k = g * (np.arange(links) + offset) / links
    frames = occupied(chain_hamiltonian(k, t, delta, m, cells), cells)
    closing = np.exp(-1j * g * 0.5 * np.arange(2 * cells))
    return frames, closing


def chain_phase(links, t, delta, m, cells=1, offset=0.0):
    frames, closing = chain_string(links, t, delta, m, cells, offset)
    product = overlap_product(frames, closing[:, None] * frames[0])
    return float(-np.angle(product))


def closed_phase(t, delta, m):
    nu = 1 - (delta / t) ** 2
    mu = 4 * (t**2 - delta**2) / (m**2 + 4 * t**2)
    return float(mp.pi * (1 - mp.sign(delta) / 2)
                 + m * delta / (t * mp.sqrt(m**2 + 4 * t**2))
                 * mp.ellippi(nu, mu))


def closed_coefficient(t, delta, m):
    mu = 4 * (t**2 - delta**2) / (m**2 + 4 * t**2)
    return float(mp.pi**2 * m * t * delta * mp.ellipe(mu)
                 / (3 * mp.sqrt(m**2 + 4 * t**2) * (m**2 + 4 * delta**2)))


def random_unitaries(number, size):
    raw = (rng.normal(size=(number, size, size))
           + 1j * rng.normal(size=(number, size, size)))
    return np.linalg.qr(raw)[0]


t, delta, m = 1.0, 0.3, 0.6
phi = closed_phase(t, delta, m)
coef = closed_coefficient(t, delta, m)
gap = 2 * np.sqrt(m**2 + 4 * delta**2)
k_fine = np.linspace(0, 2 * np.pi, 401)
levels = np.linalg.eigvalsh(chain_hamiltonian(k_fine, t, delta, m))
assert abs(np.min(levels[:, 1] - levels[:, 0]) - gap) < 1e-10
print(f"Rice-Mele: t = {t}, delta = {delta}, m = {m} (units of t)")
print(f"minimum direct gap = {gap:.5f} t")
print(f"closed-form Berry phase = {phi:.8f} rad")
print(f"Wannier centre = {phi / (2 * np.pi):.8f} lattice constants")
print(f"closed-form coefficient C = {coef:.6f} rad")

# Convergence of the determinant formula to the closed forms.
print("links N | phase (rad) | error (rad) | N^2 * error (rad)")
errors = {}
for links in (8, 16, 32, 64, 128, 256):
    value = chain_phase(links, t, delta, m)
    errors[links] = wrap(value - phi)
    print(f"{links:4d} | {value % (2 * np.pi):.8f} | {errors[links]:.4e}"
          f" | {links**2 * errors[links]:.6f}")
extrapolated = (4 * errors[256] - errors[128]) / 3
assert abs(extrapolated) < 1e-7
assert abs(256**2 * errors[256] / coef - 1) < 2e-3
order = np.log2(abs(errors[64] / errors[128]))
assert abs(order - 2) < 0.02
rest = [errors[n] - coef / n**2 for n in (64, 128)]
rest_order = np.log2(abs(rest[0] / rest[1]))
assert rest_order > 3.5
print(f"observed order of error, N = 64 to 128: {order:.4f}")
print(f"order after removing C/N^2, N = 64 to 128: {rest_order:.3f}")
print(f"error extrapolated from N = 128, 256: {extrapolated:.2e} rad")

# Number of links needed for a requested accuracy.
target = 1e-4
predicted = int(np.ceil(np.sqrt(coef / target)))
needed = 10
while abs(wrap(chain_phase(needed, t, delta, m) - phi)) > target:
    needed += 1
assert abs(needed - predicted) <= 1
print(f"links for error {target:.0e} rad: predicted {predicted},"
      f" found {needed}")

# Gauge mixing with one and two occupied bands; closed and open strings.
for cells in (1, 2):
    frames, closing = chain_string(12, t, delta, m, cells)
    end = closing[:, None] * frames[0]
    original = overlap_product(frames, end)
    closed_change, open_change = 0.0, 0.0
    for trial in range(20):
        mixed = frames @ random_unitaries(12, cells)
        if cells == 1:
            mixed = mixed * np.exp(2j * np.pi * rng.random((12, 1, 1)))
        tied = overlap_product(mixed, closing[:, None] * mixed[0])
        free = overlap_product(mixed, end)
        closed_change = max(closed_change, abs(tied - original))
        open_change = max(open_change, abs(np.angle(free / original)))
    assert closed_change < 1e-12 and open_change > 0.1
    print(f"{cells} band(s), 20 random gauges: largest change of closed"
          f" product = {closed_change:.1e}")
    print(f"  largest phase change with untied endpoint ="
          f" {open_change:.3f} rad")

# Folding two cells into one gives a two-band determinant.
single = chain_phase(24, t, delta, m)
double = chain_phase(12, t, delta, m, cells=2)
assert abs(wrap(double - single - np.pi)) < 1e-11
print(f"single cell, 24 links: {single % (2 * np.pi):.8f} rad")
print(f"double cell, 12 links: {double % (2 * np.pi):.8f} rad")

# Symmetric chains: exact even on a short string.
bond_centred = chain_phase(5, t, delta, 0.0)
site_centred = chain_phase(5, t, 0.0, m)
assert abs(wrap(bond_centred - np.pi / 2)) < 1e-12
assert abs(wrap(site_centred - np.pi)) < 1e-12
print(f"m = 0, 5 links: phase/pi = {bond_centred / np.pi:.10f}")
print(f"delta = 0, 5 links: |phase|/pi = {abs(site_centred) / np.pi:.10f}")

# General coefficient, four orbitals and two occupied bands.
hop = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
hop *= 0.8 / np.linalg.norm(hop, 2)
onsite = np.diag([-2.0, -2.0, 2.0, 2.0])


def four_orbital_frames(links):
    k = 2 * np.pi * np.arange(links) / links
    wave = np.exp(1j * k)[:, None, None]
    return occupied(onsite + hop * wave + hop.conj().T * wave.conj(), 2)


def four_orbital_phase(links):
    frames = four_orbital_frames(links)
    return float(-np.angle(overlap_product(frames, frames[0])))


grid = 256
frames = four_orbital_frames(grid)
proj = frames @ frames.conj().transpose(0, 2, 1)
freq = np.fft.fftfreq(grid, 1 / grid)[:, None, None]
spectrum = np.fft.fft(proj, axis=0)
first = np.fft.ifft(1j * freq * spectrum, axis=0)
second = np.fft.ifft(-freq**2 * spectrum, axis=0)
density = np.trace(proj @ first @ second, axis1=1, axis2=2).imag
general = (2 * np.pi) ** 3 / 6 * density.mean()
phases = [four_orbital_phase(n) for n in (200, 400, 800)]
estimates = [4 / 3 * n**2 * wrap(phases[i] - phases[i + 1])
             for i, n in enumerate((200, 400))]
measured = (4 * estimates[1] - estimates[0]) / 3
assert abs(measured - general) < 1e-3 * abs(general) + 1e-7
print(f"four-orbital model: C from projectors = {general:.6f} rad")
print(f"four-orbital model: C from determinants = {measured:.6f} rad")

# Position of the string: harmless here, important for a narrow gap.
shift = wrap(chain_phase(64, t, delta, m, offset=0.5)
             - chain_phase(64, t, delta, m))
assert abs(shift) < 1e-9
print(f"half-step shift of string, N = 64: {shift:.1e} rad")
delta_n, m_n = 0.02, 0.04
phi_n = closed_phase(t, delta_n, m_n)
coef_n = closed_coefficient(t, delta_n, m_n)
gap_n = 2 * np.sqrt(m_n**2 + 4 * delta_n**2)
print(f"narrow gap: delta = {delta_n}, m = {m_n}, gap = {gap_n:.5f} t")
print(f"narrow gap: phase = {phi_n:.8f} rad, C = {coef_n:.6f} rad")
print("links N | N^2*error/C, point at k=pi | no point at k=pi")
ratios = {}
for links in (8, 32, 128, 512):
    ratios[links] = [links**2 / coef_n * wrap(
        chain_phase(links, t, delta_n, m_n, offset=s) - phi_n)
        for s in (0.0, 0.5)]
    print(f"{links:4d} | {ratios[links][0]:.5f} | {ratios[links][1]:.5f}")
assert max(abs(r - 1) for r in ratios[512]) < 0.01
assert min(abs(r - 1) for r in ratios[8]) > 0.2

print("finished without a failed check")
```

Output:

```
Rice-Mele: t = 1.0, delta = 0.3, m = 0.6 (units of t)
minimum direct gap = 1.69706 t
closed-form Berry phase = 2.43481827 rad
Wannier centre = 0.38751336 lattice constants
closed-form coefficient C = 0.454681 rad
links N | phase (rad) | error (rad) | N^2 * error (rad)
   8 | 2.44196545 | 7.1472e-03 | 0.457420
  16 | 2.43659780 | 1.7795e-03 | 0.455560
  32 | 2.43526251 | 4.4424e-04 | 0.454901
  64 | 2.43492929 | 1.1102e-04 | 0.454736
 128 | 2.43484602 | 2.7752e-05 | 0.454695
 256 | 2.43482521 | 6.9379e-06 | 0.454685
observed order of error, N = 64 to 128: 2.0001
order after removing C/N^2, N = 64 to 128: 4.000
error extrapolated from N = 128, 256: -2.10e-10 rad
links for error 1e-04 rad: predicted 68, found 68
1 band(s), 20 random gauges: largest change of closed product = 1.1e-15
  largest phase change with untied endpoint = 2.775 rad
2 band(s), 20 random gauges: largest change of closed product = 3.0e-15
  largest phase change with untied endpoint = 2.480 rad
single cell, 24 links: 2.43560832 rad
double cell, 12 links: 5.57720098 rad
m = 0, 5 links: phase/pi = 0.5000000000
delta = 0, 5 links: |phase|/pi = 1.0000000000
four-orbital model: C from projectors = 0.362618 rad
four-orbital model: C from determinants = 0.362618 rad
half-step shift of string, N = 64: -4.4e-16 rad
narrow gap: delta = 0.02, m = 0.04, gap = 0.11314 t
narrow gap: phase = 2.35708484 rad, C = 0.411883 rad
links N | N^2*error/C, point at k=pi | no point at k=pi
   8 | 0.33637 | 1.44999
  32 | 0.79102 | 1.18851
 128 | 0.99849 | 1.00157
 512 | 1.00000 | 1.00000
finished without a failed check
```
